\section*{Thermionic Emission from a Kane Band over a Contact Barrier}

\section{The prefactor of the thermionic current in a Kane band}

If the prefactor of a measured thermionic current is converted to an effective mass with the parabolic Richardson formula, a nonparabolic band gives the wrong mass. The sign of the error is also easy to misjudge. In a Kane band an electron of given energy is slower than in a parabolic band with the same band-edge mass, which suggests a smaller current. At a fixed barrier above the Fermi level the current is in fact larger, because more transverse modes are open at each energy and the velocity cancels from the current carried by each mode.

\subsection{Band, barrier and assumptions}

The algebra uses atomic units, $\hbar=m_e=e=1$, and $\tau=k_{\rm B}T$ denotes the thermal energy. The local conduction band is isotropic and obeys
\begin{equation}
E(1+aE)=\frac{k^2}{2m},\qquad a\ge 0, \label{band}
\end{equation}
where $E$ is measured from the local band edge, $m$ is the band-edge mass and $a$ is an inverse energy. Solving $aE^2+E-k^2/2m=0$ and keeping the root that vanishes at $k=0$ gives
\begin{equation}
E(k)=\frac{\sqrt{1+2ak^2/m}-1}{2a}. \label{root}
\end{equation}
Differentiating (\ref{band}) with respect to $k_x$ gives $(1+2aE)\,\partial E/\partial k_x=k_x/m$, so the velocity normal to the contact is
\begin{equation}
v_x=\frac{\partial E}{\partial k_x}=\frac{k_x}{m(1+2aE)}. \label{velocity}
\end{equation}

The band edge $E_c(x)$ depends only on the distance $x$ along the normal and has a single maximum, which lies $\Phi$ above the Fermi level of the emitting side. Electrons at the top are taken to be nondegenerate, with occupation
\begin{equation}
f(E)=e^{-(\Phi+E)/\tau}. \label{boltz}
\end{equation}
The transverse wavevector $\boldsymbol\kappa=(k_y,k_z)$ is conserved. An electron that classically clears the top is transmitted with certainty, and one that does not is reflected. The metal has a state for every transmitted $\boldsymbol\kappa$. Equation (\ref{band}) is used up to infinite energy, which is harmless if it holds over the several $\tau$ that contribute.

\subsection{Counting modes at the barrier top}

The one-way current density, taken as a magnitude, is the sum of $v_xf$ over forward-moving states. With two spins,
\begin{equation}
J=2\int\frac{d^2\kappa}{(2\pi)^2}\int_0^\infty\frac{dk_x}{2\pi}\,v_x f(E). \label{def}
\end{equation}
Hold $\boldsymbol\kappa$ fixed in the inner integral. Then $v_x\,dk_x=(\partial E/\partial k_x)\,dk_x=dE$. As $k_x$ runs from zero to infinity, $E$ rises steadily from the threshold $E_\kappa$, which is (\ref{root}) evaluated at $k=\kappa$. Therefore
\begin{equation}
J=\frac1\pi\int\frac{d^2\kappa}{(2\pi)^2}\int_{E_\kappa}^{\infty}dE\,f(E). \label{modes}
\end{equation}
The velocity has gone: each mode of each spin carries $1/2\pi$ per unit energy and unit occupation, whatever the form of the band.

Now exchange the order of integration. At energy $E$ the open modes are those with $E_\kappa<E$, that is $\kappa<k(E)$. They fill a disc of area $\pi k^2(E)$, so their number per unit contact area and per spin is
\begin{equation}
M(E)=\frac{\pi k^2(E)}{(2\pi)^2}=\frac{k^2(E)}{4\pi}=\frac{m}{2\pi}E(1+aE), \label{M}
\end{equation}
where the last form uses (\ref{band}). Inserting (\ref{boltz}) and (\ref{M}) in (\ref{modes}),
\begin{equation}
J=\frac{m}{2\pi^2}e^{-\Phi/\tau}\int_0^\infty(E+aE^2)e^{-E/\tau}dE. \label{moments}
\end{equation}
The two integrals are $\tau^2$ and $2\tau^3$, so
\begin{equation}
J=J_0(1+2a\tau),\qquad J_0=\frac{m\tau^2}{2\pi^2}e^{-\Phi/\tau}. \label{result}
\end{equation}
Here $J_0$ is the Richardson current of a parabolic band with the same $m$, $\Phi$ and temperature. The series in $a$ ends at first order because the number of open modes at given $E$ is linear in $a$. Within the stated model the factor $1+2ak_{\rm B}T$ is thus exact, even when $a\tau$ is not small.

The factor has a simple reading. By (\ref{M}), nonparabolicity multiplies the number of open modes at energy $E$ by $1+aE$. In the parabolic current the energies are weighted by $Ee^{-E/\tau}$, whose mean energy is $2\tau^3/\tau^2=2\tau$. The current therefore grows by $1+a\langle E\rangle=1+2a\tau$.

Under a forward voltage $V$ the semiconductor Fermi level rises by $V$ relative to that of the metal. If the barrier top stays fixed relative to the metal, $\Phi$ in the outgoing current becomes $\Phi-V$, while the opposing current keeps its zero-bias value. The net current is $J(e^{V/\tau}-1)$, with $J$ from (\ref{result}). With the top fixed, the band shape changes its scale but not its dependence on voltage. In a real contact the image-force lowering varies with voltage, so the top is not quite fixed.

\subsection{Why the count may be made at the top}

The electrons come from the bulk, where the band edge lies $\psi$ below the top and the same wavevector belongs to a different kinetic energy. Since the force acts along $x$, both $\boldsymbol\kappa$ and the total energy $W=E(k)+E_c(x)$ are conserved. At a point $x$ a real $k_x$ requires $W-E_c(x)\ge E_\kappa$, and this is most restrictive at the top. If the inequality holds strictly there, $k_x$ never reaches zero and the electron crosses. If it is violated there, the electron turns back. With $E_b$ the energy measured from the bulk edge, the crossing condition is
\begin{equation}
E_b-E_\kappa>\psi. \label{cross}
\end{equation}

To express this through the bulk $k_x$, subtract (\ref{band}) written for $\kappa$ alone from (\ref{band}) written for the full wavevector:
\begin{equation}
\frac{k_x^2}{2m}=(E_b-E_\kappa)\,[1+a(E_b+E_\kappa)]. \label{diff}
\end{equation}
Write $E_b+E_\kappa=(E_b-E_\kappa)+2E_\kappa$. The right side then increases with $E_b-E_\kappa$ at fixed $\kappa$, so (\ref{cross}) is equivalent to
\begin{equation}
\frac{k_x^2}{2m}>\psi(1+a\psi)+2a\psi E_\kappa. \label{kxrule}
\end{equation}
For $a=0$ only the normal motion matters. For $a>0$ the last term raises the required $k_x$ as the transverse motion grows. A rule that compares the energy of $k_x$ alone with $\psi$ omits this term and admits electrons that are in fact reflected.

The flux of crossing electrons can now be evaluated in the bulk. At fixed $\boldsymbol\kappa$, $v_x\,dk_x=dE_b$ again, and (\ref{cross}) sets the lower limit $\psi+E_\kappa$. The bulk edge lies $\Phi-\psi$ above the Fermi level, so the occupation is $e^{-(\Phi-\psi+E_b)/\tau}$. The substitution $E_b=E+\psi$ restores the inner integral of (\ref{modes}), and with it (\ref{result}).

\subsection{Fixed density instead of fixed Fermi level}

The intuition that slower electrons carry less current is correct for a different comparison. Let $n$ be the equilibrium density in a region whose band edge lies $\zeta$ above the Fermi level:
\begin{equation}
n=2\int\frac{d^3k}{(2\pi)^3}e^{-(\zeta+E)/\tau}
=\frac{e^{-\zeta/\tau}}{\pi^2}\int_0^\infty k^2e^{-E/\tau}dk. \label{density}
\end{equation}
Set $1+2aE=\cosh s$ and $z=1/(2a\tau)$. Then $E/\tau=z(\cosh s-1)$. Since $E(1+aE)=[(1+2aE)^2-1]/4a$, equation (\ref{band}) gives $k=\sqrt{m/2a}\,\sinh s$, and
\begin{equation}
n=\frac{e^{-\zeta/\tau}}{\pi^2}\left(\frac{m}{2a}\right)^{3/2}e^z
\int_0^\infty\sinh^2\!s\,\cosh s\;e^{-z\cosh s}ds. \label{ns}
\end{equation}
Because $\sinh s\,e^{-z\cosh s}=-z^{-1}\,d(e^{-z\cosh s})/ds$, one integration by parts turns the integral into $z^{-1}\int_0^\infty\cosh(2s)\,e^{-z\cosh s}ds=K_2(z)/z$, where $K_2$ is the modified Bessel function. The parabolic density is $n_0=e^{-\zeta/\tau}(2m\tau)^{3/2}\sqrt\pi/(4\pi^2)$. Dividing, with $(m/2a)/(2m\tau)=z/2$,
\begin{equation}
R_n\equiv\frac{n}{n_0}=\left(\frac z2\right)^{3/2}\frac{4}{\sqrt\pi\,z}\,e^zK_2(z)
=\sqrt{\frac{2z}{\pi}}\,e^zK_2(z). \label{Rn}
\end{equation}

Suppose now that the bulk density $n$ and the band bending $\psi$ are held fixed. Then $e^{-\Phi/\tau}=e^{-\psi/\tau}e^{-\zeta/\tau}$, and at given $n$ the factor $e^{-\zeta/\tau}$ is smaller than its parabolic value by $R_n$. The current ratio becomes $(1+2a\tau)/R_n$. For weak nonparabolicity, $K_2(z)\simeq\sqrt{\pi/2z}\,e^{-z}(1+15/8z)$ gives
\begin{equation}
R_n\simeq1+\tfrac{15}{4}a\tau,\qquad \frac{1+2a\tau}{R_n}\simeq1-\tfrac74a\tau. \label{weak}
\end{equation}
The density grows faster than the number of open modes, so the current per electron falls.

The opposite limit, $a\tau\gg1$, shows the same physics. There $K_2(z)\simeq2/z^2$, so $R_n\simeq2\sqrt{2/\pi}\,z^{-3/2}$, while $1+2a\tau\simeq1/z$. The parabolic emission velocity is $J_0/n_0=\sqrt{\tau/2\pi m}$ with both quantities taken at the same band edge, and hence
\begin{equation}
\frac Jn\simeq\sqrt{\frac{\tau}{2\pi m}}\;\frac12\sqrt{\frac{\pi z}{2}}
=\frac14\,\frac1{\sqrt{2ma}}. \label{sat}
\end{equation}
By (\ref{band}) and (\ref{velocity}) the speed tends to $1/\sqrt{2ma}$ at high energy, and one quarter of it is the one-way flux per electron of an isotropic gas with that speed. This limit describes the mathematical band (\ref{band}); a real band departs from the Kane form well before it.

\subsection{Fermi statistics and the Richardson plot}

If the barrier top approaches the Fermi level, (\ref{boltz}) must be replaced by the Fermi function. With $\eta=-\Phi/\tau<0$, expand it as $\sum_{j\ge1}(-1)^{j+1}e^{j(\eta-E/\tau)}$ and integrate term by term:
\begin{equation}
\int_0^\infty\frac{y^{p-1}dy}{e^{y-\eta}+1}=-\Gamma(p)\,{\rm Li}_p(-e^\eta),\qquad
{\rm Li}_p(w)=\sum_{j\ge1}\frac{w^j}{j^p}. \label{fermi}
\end{equation}
The two terms of $M(E)$ require $p=2$ and $p=3$. The ratio of Kane to parabolic current at equal $\Phi$ becomes
\begin{equation}
1+2a\tau\,\frac{{\rm Li}_3(-e^\eta)}{{\rm Li}_2(-e^\eta)}
\simeq1+2a\tau\left(1+\tfrac18e^\eta\right), \label{FD}
\end{equation}
where the second form holds for $e^\eta\ll1$. Boltzmann statistics is thus a real condition. At $\eta=0$ and $a\tau=0.3$ the ratio is 1.658, against 1.600 from (\ref{result}).

The extra temperature dependence also enters the usual analysis. With $\beta=1/\tau$ and with $\Phi$, $m$ and $a$ independent of temperature,
\begin{equation}
-\frac{d}{d\beta}\ln\frac{J}{T^2}
=\Phi-\frac{d}{d\beta}\ln\left(1+\frac{2a}{\beta}\right)
=\Phi+\frac{2a\tau^2}{1+2a\tau}. \label{slope}
\end{equation}
The slope overstates the barrier slightly. A tangent drawn at $\tau$ and extended to $\beta=0$ overstates the logarithm of the prefactor by $\ln(1+2a\tau)+2a\tau/(1+2a\tau)\simeq4a\tau$, twice the logarithmic correction to the current itself.

In a real contact the barrier usually changes with temperature, and this can matter far more. If $\Phi=\Phi_0-cT$, then $e^{-\Phi/\tau}=e^{c/k_{\rm B}}e^{-\Phi_0/\tau}$: the plot yields $\Phi_0$, and its prefactor is multiplied by $e^{c/k_{\rm B}}$. For $c=0.1$ meV/K this factor is 3.2. A mass can therefore be read from the prefactor only if $\Phi(T)$ is known independently.

\subsection{A gallium arsenide contact at 300 K}

Take $m=0.067\,m_e$, $a=0.61$ eV$^{-1}$, $\Phi=0.80$ eV and a donor density of $10^{15}$ cm$^{-3}$. These are rough values typical of a Schottky contact to lightly doped n-type GaAs. The real conduction band is warped and its nonparabolicity depends on direction, so the $a$ that governs the mode count can differ from this value by some tens of per cent, and the correction $2a\tau$ changes in proportion. At 300 K, $\tau=0.02585$ eV, so $a\tau=0.0158$ and
\begin{equation}
1+2a\tau=1+2(0.61)(0.02585)=1.0315.
\end{equation}
In SI form the parabolic prefactor is $A^*T^2$, with $A^*=4\pi qmk_{\rm B}^2/h^3=8.05$ A\,cm$^{-2}$K$^{-2}$ and $q$ the elementary charge. Hence
\begin{align}
J_0&=8.05\,(300)^2\,e^{-0.80/0.02585}=2.63\times10^{-8}\ {\rm A\,cm^{-2}},\\
J&=1.0315\,J_0=2.72\times10^{-8}\ {\rm A\,cm^{-2}},
\end{align}
or $2.72\times10^{-4}$ A\,m$^{-2}$. At the mean energy $2\tau$ the open modes per spin increase from 0.00724 to 0.00746 nm$^{-2}$, the same 3\%. If $\Phi$ is known, the parabolic formula assigns the contact $A^*=8.31$ A\,cm$^{-2}$K$^{-2}$ and a mass 3\% too large. A barrier lower by $\tau\ln1.0315=0.80$ meV would have the same effect on the current, and by (\ref{slope}) the Richardson slope rises by 0.79 meV. At fixed bulk density and band bending, (\ref{Rn}) gives $R_n=1.060$ and a current ratio of $1.0315/1.060=0.973$. At 500 K, with $a$ unchanged, the factor in (\ref{result}) is 1.053, but the single-valley model is then no longer adequate for GaAs: with the L-valley parameters given below, those valleys add about $0.02J_0$, some 40\% of the Kane correction.

\subsection{What the model leaves out}

Several neglected effects are as large as this correction or larger. The parabolic bulk density of states gives a band bending $\psi=0.643$ eV up to the top. The depletion approximation with the usual correction for the electron tail, $F=\sqrt{2N_d(\psi-\tau)/\epsilon}$ with $N_d$ the donor density and $\epsilon$ the permittivity given below, then gives a field $F=0.0132$ MV/cm at the contact. Without the term $\tau$ it is 0.0134 MV/cm, and adding the image-force lowering found below to $\psi$ raises $F$ by about 1\%. With the image force, the band edge near the metal is $-q^2/(16\pi\epsilon x)-qFx$, apart from a constant, where $x$ is now measured from the metal into the semiconductor and $\epsilon$ is set to $12.9\,\epsilon_0$. Its maximum is at $x_t=\sqrt{q/(16\pi\epsilon F)}=4.6$ nm and lies $2qFx_t=12$ meV below the barrier without image force. Here $\Phi$ is the actual top. Had 0.80 eV been the barrier before lowering, classical emission over the top would give a current 1.6 times larger. The actual gain is smaller, because the top is narrow compared with the electron wavelength.

The curvature at this top is $-2qF/x_t$, which corresponds to $\hbar\omega=\hbar\sqrt{2qF/(x_tm)}=25$ meV. A parabolic barrier transmits the normal energy $E_x$, measured from the top, with probability $[1+e^{-2\pi E_x/\hbar\omega}]^{-1}$. Its thermal average multiplies the current by $u/\sin u=1.04$, with $u=\hbar\omega/2\tau$. Since $\hbar\omega$ exceeds the 12 meV lowering, the parabola is a poor picture of the whole top, and tunnelling cannot be cleanly separated from reflection at the metal. The figure is therefore not a correction to apply: the reflection estimated next acts in the opposite direction and is much larger.

Reflection at the metal can alter the Kane factor itself. For an abrupt step, suppose that only the conduction component $\psi_c$ of the Kane state joins the metal wave. In the two-band Kane model the valence component along the normal is $\psi_v=Pk_x\psi_c/(E+1/a)$, with $P^2=1/(2ma)$. The flux is $2P\,{\rm Re}(\psi_c^*\psi_v)=w_s|\psi_c|^2$, where $w_s=k_x/[m(1+aE)]$. This $w_s$ exceeds the group velocity (\ref{velocity}) because $\psi_c$ holds only part of the electron's probability. Continuity of $\psi_c$ and of the flux then gives $\mathcal T=4w_sv_m/(w_s+v_m)^2$, where $v_m$ is the normal velocity in the metal. Numerical integration over energy and angle, with a free-electron metal of Fermi energy 5.5 eV, gives a mean transmission of 0.55 and a Kane-to-parabolic ratio of 1.026 instead of 1.0315. Using the group velocity in place of $w_s$ would wrongly give 1.007. The limit $w_s\ll v_m$ shows why the ratio falls. There $\mathcal T\simeq4w_s/v_m$, so $w_s$ enters (\ref{modes}) as a weight. For constant $v_m$ the current is proportional to
\begin{equation}
\int_0^\infty\frac{k^3(E)}{1+aE}e^{-E/\tau}dE\propto
\int_0^\infty E^{3/2}\left(1+\tfrac12aE\right)e^{-E/\tau}dE
\end{equation}
to first order in $a$. The mean energy with weight $E^{3/2}e^{-E/\tau}$ is $\tfrac52\tau$, so the ratio is $1+\tfrac54a\tau$, a smaller rise than $1+2a\tau$. The computed case lies between this limit and full transmission.

Transport through the depletion layer also limits the current. Let $n_*$ be the electron density at the top in equilibrium with the bulk, with both directions of motion counted. Let $n_t$ be the density of the full Maxwell distribution that would supply the actual forward flux, so that emission removes $v_en_t$, with $v_e=\sqrt{\tau/2\pi m}$. With $\ell$ the distance towards the metal, the flux due to drift and diffusion is $-(\mu\tau/q)\,e^{-E_c/\tau}\,d(n\,e^{E_c/\tau})/d\ell$. Multiply by $e^{E_c/\tau}$ and integrate from the bulk to the top at constant flux. If the edge rises to the top with slope $qF$, the integral of $e^{E_c/\tau}$ is $\tau/qF$ times its value at the top, and the flux delivered is $v_d(n_*-n_t)$, with $v_d=\mu F$. Equating them multiplies the ideal current by $(1+v_e/v_d)^{-1}$. For a mobility $\mu=8000$ cm$^2$/Vs, $v_e=1.04\times10^7$ cm/s and $v_d=1.05\times10^8$ cm/s, and the factor is about 0.9. This gives only the size of the effect: the mean free path, of order $4v_e\mu m/q\approx0.1$ $\mu$m, exceeds the distance $\tau/qF\approx20$ nm over which the barrier falls by $\tau$, so drift and diffusion do not strictly describe the motion there.

The barrier may also vary along the contact. If it does so slowly, with a Gaussian spread $\sigma$, averaging $e^{-\Phi/\tau}$ multiplies the ideal current by $e^{\sigma^2/2\tau^2}$, which is 1.08 for $\sigma=10$ meV.

Three other conditions are well met at 300 K. Fermi statistics changes $J_0$ by a fraction $e^{-\Phi/\tau}/4\approx10^{-14}$. At $E=10\tau$ the largest transverse wavevector is 0.73 nm$^{-1}$, far below the 12 nm$^{-1}$ Fermi wavevector of the model metal. With the next (L) valleys taken 0.29 eV higher, energies above them supply a fraction $e^{-y}(1+y+y^2/2)=1.0\times10^{-3}$ of the Kane correction, where $y=0.29\ {\rm eV}/\tau$. The four L valleys also carry a current of their own. With masses $1.9\,m_e$ and $0.075\,m_e$ and the current along a cube axis it is $2.5\times10^{-4}J_0$, about 1\% of the Kane correction, and it grows quickly with temperature.

For a real contact of this kind, (\ref{result}) therefore gives the change due to band shape within ideal emission, not a prediction of the current to 3\%. The factor itself depends on the assumption of full transmission: in the abrupt-step estimate it falls from 1.032 to 1.026, and another model of the interface would give another value. A barrier uncertain by 1 meV already hides the correction in a single current measurement at 300 K.
